# Why a spin-torque oscillator's emission linewidth is not its passive linewidth: a program that tests the result

```python
"""Emission linewidth of a spin-torque oscillator versus passive linewidth.

Result under test: far above threshold the emission FWHM (angular) is
    (1 + nu^2) * Gamma * kT / W,   W = p dE/dp = lambda * omega(p) * p,
whereas the undriven resonance has FWHM 2*Gamma.
Model: dc/dt = -i omega(p) c - Gamma c + zeta Gamma (1-p) c + noise,
p = |c|^2, omega = omega0 + N p, zeta = current / threshold current,
nu = N p / Gamma_p, and power deviations relax at the rate 2 Gamma_p.
Noise: <f f*> = 2 D delta(t), D = Gamma kT / (lambda omega).
Inside the functions, time is in 1/Gamma and rates are in Gamma.
beta = lambda Gamma / kT, so that W/kT = beta * omega * p.
Spectra come from the full Fokker-Planck operator, without linearization.
"""
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Chosen model parameters, SI units
radius, thickness, magnetization = 50e-9, 5e-9, 8.0e5
temperature = 300.0
f0, gamma_hz, shift_hz = 5.0e9, 50e6, 0.2e9
strong_shift_hz = 4.0e9
gyro = const.physical_constants["electron gyromag. ratio"][0]
volume = np.pi * radius**2 * thickness
action = 2 * magnetization * volume / gyro
thermal = const.k * temperature
beta0 = action * 2 * np.pi * gamma_hz / thermal
w0 = f0 / gamma_hz
n0 = shift_hz / gamma_hz
n_strong = strong_shift_hz / gamma_hz
to_mhz = gamma_hz / 1e6


def noise_strength(p, n, beta):
    return 1 / (beta * (w0 + n * p))


def half_point(spectrum, peak, sign):
    """Distance from the peak to half of the peak height."""
    half = spectrum(peak) / 2
    step = 1e-5
    while spectrum(peak + sign * step) > half:
        step *= 2
    return brentq(lambda d: spectrum(peak + sign * d) - half, 0, step)


def fokker_planck_width(zeta, n, beta, cells=800):
    """FWHM of the spectrum of c(t), from the operator acting on u(r)e^{i phi}."""
    slope = beta * Polynomial([zeta - 1, -zeta]) * Polynomial([w0, n])
    log_density = slope.integ()
    scan = np.linspace(0, 1, 20001)
    values = log_density(scan**2)
    top = values.max()
    kept = scan[values > top - 40]
    faces = np.linspace(kept[0], kept[-1], cells + 1)
    mid = (faces[1:] + faces[:-1]) / 2
    h = faces[1] - faces[0]
    weight = mid * np.exp(log_density(mid**2) - top)
    flux = faces * np.exp(log_density(faces**2) - top)
    flux = flux * noise_strength(faces**2, n, beta) / (2 * h**2)
    flux[0] = flux[-1] = 0
    up, down = flux[1:] / weight, flux[:-1] / weight
    p_ref = max(0.0, 1 - 1 / zeta) if zeta > 0 else 0.0
    diagonal = (up + down + noise_strength(mid**2, n, beta) / (2 * mid**2)
                + 1j * n * (mid**2 - p_ref))
    bands = np.zeros((3, cells), complex)
    bands[0, 1:] = -up[:-1]
    bands[2, :-1] = -down[1:]

    def spectrum(x):
        bands[1] = diagonal - 1j * x
        return np.sum(weight * mid * solve_banded((1, 1), bands, mid)).real

    peak, span = 0.0, 20.0
    for _ in range(12):
        xs = np.linspace(peak - span, peak + span, 41)
        peak = xs[np.argmax([spectrum(x) for x in xs])]
        span /= 5
    return half_point(spectrum, peak, 1) + half_point(spectrum, peak, -1)


def cycle(zeta, n, beta):
    """Power, relaxation rate, nu and D on the limit cycle."""
    p = 1 - 1 / zeta
    relax = zeta - 1
    return p, relax, n * p / relax, noise_strength(p, n, beta)


def formula_width(zeta, n, beta):
    p, _, nu, d = cycle(zeta, n, beta)
    return (1 + nu**2) * d / p


def phase_variance(t, zeta, n, beta):
    p, relax, nu, d = cycle(zeta, n, beta)
    memory = -np.expm1(-2 * relax * t) / (2 * relax)
    return d / p * ((1 + nu**2) * t - nu**2 * memory)


def coherence_width(zeta, n, beta):
    """FWHM of the Fourier transform of exp(-phase variance / 2)."""
    end = 1.0
    while phase_variance(end, zeta, n, beta) < 60:
        end *= 1.5
    t = np.linspace(0, end, 40001)
    decay = np.exp(-phase_variance(t, zeta, n, beta) / 2)
    return 2 * half_point(lambda x: trapezoid(np.cos(x * t) * decay, t), 0.0, 1)


def stored_energy(p, n, beta):
    """Energy in units of kT, from dE/dp = lambda omega."""
    return quad(lambda q: beta * (w0 + n * q), 0, p)[0]


print(f"Disc volume: {volume*1e27:.0f} nm^3")
print(f"Action scale lambda: {action:.4e} J s")
print(f"Thermal energy kT at {temperature:.0f} K: {thermal:.4e} J")
print(f"omega0/2pi: {f0/1e9:.2f} GHz; Gamma/2pi: {to_mhz:.1f} MHz")
print(f"N/2pi: {shift_hz/1e9:.2f} GHz")
print(f"lambda*omega0/kT: {beta0*w0:.1f}")

# Undriven and subthreshold lines
passive = fokker_planck_width(0.0, n0, beta0)
below = fokker_planck_width(0.5, n0, beta0)
assert abs(passive / 2 - 1) < 0.01
assert abs(below / (2 * (1 - 0.5)) - 1) < 0.02
print(f"Passive FWHM, 2*Gamma/2pi: {2*to_mhz:.2f} MHz")
print(f"Passive FWHM, Fokker-Planck: {passive*to_mhz:.2f} MHz")
print(f"FWHM at half threshold current, Fokker-Planck: {below*to_mhz:.2f} MHz")

# Rising current at fixed damping
widths, energies, cold_errors = [], [], []
for zeta in (1.25, 1.5, 2.0):
    p, relax, nu, d = cycle(zeta, n0, beta0)
    predicted = formula_width(zeta, n0, beta0)
    computed = fokker_planck_width(zeta, n0, beta0)
    energy = stored_energy(p, n0, beta0)
    # finite thermal power fluctuations leave corrections at 300 K
    assert abs(computed / predicted - 1) < 0.10
    cold = fokker_planck_width(zeta, n0, 10 * beta0)
    cold_errors.append(abs(cold / formula_width(zeta, n0, 10 * beta0) - 1))
    widths.append(computed)
    energies.append(energy)
    print(f"zeta={zeta:.2f}: p={p:.4f}, nu={nu:.3f}, "
          f"2*Gamma_p/2pi={2*relax*to_mhz:.1f} MHz")
    print(f"  E/kT={energy:.1f}, W/kT={beta0*(w0+n0*p)*p:.1f}")
    print(f"  emission FWHM: formula {predicted*to_mhz:.4f} MHz, "
          f"Fokker-Planck {computed*to_mhz:.4f} MHz")
assert max(cold_errors) < 0.015
assert np.all(np.diff(energies) > 0) and np.all(np.diff(widths) < 0)
print(f"Largest formula error at 30 K: {100*max(cold_errors):.2f} %")

# Larger volume: only the energy scale changes
large = fokker_planck_width(1.5, n0, 3 * beta0)
large_passive = fokker_planck_width(0.0, n0, 3 * beta0)
assert abs(widths[1] / large / 3 - 1) < 0.05
assert abs(large_passive / passive - 1) < 0.01
print(f"Triple volume, zeta=1.50: emission FWHM {large*to_mhz:.4f} MHz")
print(f"  narrowing factor {widths[1]/large:.3f}, "
      f"passive FWHM {large_passive*to_mhz:.2f} MHz")

# More energy but a broader line, because nu differs
linear = fokker_planck_width(1.5, 0.0, beta0)
linear_energy = stored_energy(1 - 1 / 1.5, 0.0, beta0)
assert abs(linear / formula_width(1.5, 0.0, beta0) - 1) < 0.05
assert energies[2] > linear_energy and widths[2] > linear
print(f"N=0, zeta=1.50: E/kT={linear_energy:.1f}, FWHM {linear*to_mhz:.4f} MHz")
print(f"N>0, zeta=2.00: E/kT={energies[2]:.1f}, FWHM {widths[2]*to_mhz:.4f} MHz")

# Strong nonlinearity: emission broader than the passive line
strong = fokker_planck_width(1.25, n_strong, beta0)
strong_shape = coherence_width(1.25, n_strong, beta0)
strong_lorentz = formula_width(1.25, n_strong, beta0)
p, relax, nu, d = cycle(1.25, n_strong, beta0)
gauss = 2 * np.sqrt(2 * np.log(2)) * n_strong * np.sqrt(p * d / relax)
assert abs(strong / strong_shape - 1) < 0.08
assert strong > passive and strong_lorentz > 1.3 * strong
print(f"N/2pi={strong_shift_hz/1e9:.1f} GHz, zeta=1.25: nu={nu:.1f}")
print(f"  emission FWHM, Fokker-Planck: {strong*to_mhz:.1f} MHz")
print(f"  from full phase variance: {strong_shape*to_mhz:.1f} MHz")
print(f"  static Gaussian limit: {gauss*to_mhz:.1f} MHz")
print(f"  Lorentzian formula outside its range: {strong_lorentz*to_mhz:.1f} MHz")

# Direct Langevin simulation in the frame rotating at omega(p0)
rng = np.random.default_rng(7)
zeta, dt, walkers = 1.5, 0.01, 20000
p, relax, nu, d = cycle(zeta, n0, beta0)
c = np.full(walkers, np.sqrt(p), complex)
phase = np.zeros(walkers)
samples = {}
for step in range(-600, 600):
    if step == 0:
        phase[:] = 0
        power_variance = np.var(np.abs(c)**2)
    power = np.abs(c)**2
    growth = zeta * (1 - power) - 1
    kick = rng.normal(size=walkers) + 1j * rng.normal(size=walkers)
    # the drift from the slope of D is far below the sampling error
    kick *= np.sqrt(noise_strength(power, n0, beta0) * dt)
    new = c * np.exp((growth - 1j * n0 * (power - p)) * dt) + kick
    phase += np.angle(new * np.conj(c))
    c = new
    if step + 1 in (100, 600):
        samples[(step + 1) * dt] = np.var(phase)
assert abs(power_variance / (p * d / relax) - 1) < 0.06
print(f"Langevin, zeta=1.50: power variance {power_variance:.4e}, "
      f"formula {p*d/relax:.4e}")
for t, measured in samples.items():
    expected = phase_variance(t, zeta, n0, beta0)
    assert abs(measured / expected - 1) < 0.06
    print(f"  Gamma*t={t:.1f}: phase variance {measured:.5f} rad^2, "
          f"formula {expected:.5f} rad^2")

print("verified")
```

Running it gives:

```
Disc volume: 39270 nm^3
Action scale lambda: 3.5682e-28 J s
Thermal energy kT at 300 K: 4.1419e-21 J
omega0/2pi: 5.00 GHz; Gamma/2pi: 50.0 MHz
N/2pi: 0.20 GHz
lambda*omega0/kT: 2706.5
Passive FWHM, 2*Gamma/2pi: 100.00 MHz
Passive FWHM, Fokker-Planck: 100.00 MHz
FWHM at half threshold current, Fokker-Planck: 50.08 MHz
zeta=1.25: p=0.2000, nu=3.200, 2*Gamma_p/2pi=25.0 MHz
  E/kT=543.5, W/kT=545.6
  emission FWHM: formula 1.0300 MHz, Fokker-Planck 1.0361 MHz
zeta=1.50: p=0.3333, nu=2.667, 2*Gamma_p/2pi=50.0 MHz
  E/kT=908.2, W/kT=914.2
  emission FWHM: formula 0.4436 MHz, Fokker-Planck 0.4446 MHz
zeta=2.00: p=0.5000, nu=2.000, 2*Gamma_p/2pi=100.0 MHz
  E/kT=1366.8, W/kT=1380.3
  emission FWHM: formula 0.1811 MHz, Fokker-Planck 0.1813 MHz
Largest formula error at 30 K: 0.07 %
Triple volume, zeta=1.50: emission FWHM 0.1480 MHz
  narrowing factor 3.004, passive FWHM 100.00 MHz
N=0, zeta=1.50: E/kT=902.2, FWHM 0.0555 MHz
N>0, zeta=2.00: E/kT=1366.8, FWHM 0.1813 MHz
N/2pi=4.0 GHz, zeta=1.25: nu=64.0
  emission FWHM, Fokker-Planck: 128.7 MHz
  from full phase variance: 129.6 MHz
  static Gaussian limit: 150.4 MHz
  Lorentzian formula outside its range: 326.2 MHz
Langevin, zeta=1.50: power variance 2.4867e-04, formula 2.4308e-04
  Gamma*t=1.0: phase variance 0.00399 rad^2, formula 0.00396 rad^2
  Gamma*t=6.0: phase variance 0.04543 rad^2, formula 0.04548 rad^2
verified
```
